# Preconditioned Conjugate Gradients for Magnetic Response with London Orbitals

For a real closed-shell Hartree–Fock determinant, the first-order response to a magnetic field obeys

\[
HU=\eta,\qquad H=A-B=\Delta-W,
\]
\[
\Delta_{ai,bj}=\delta_{ab}\delta_{ij}(\varepsilon_a-\varepsilon_i),\qquad W_{ai,bj}=(ab|ij)-(aj|bi).
\]

Here \(i,j\) are occupied and \(a,b\) virtual orbitals. \(H\) is positive definite if the determinant is a minimum with a nonsingular Hessian among **complex** orbital rotations. The eigenvalues of \(\Delta^{-1/2}H\Delta^{-1/2}\) then lie between 0 and 1. If \(\kappa\) is their largest-to-smallest ratio, conjugate gradients preconditioned by \(\Delta\) reduce the energy-norm error by a factor \(\epsilon\) in at most \(\lceil\tfrac12\sqrt\kappa\,\ln(2/\epsilon)\rceil\) iterations in exact arithmetic. This is an upper bound, not a prediction of the count.

Hartree atomic units are used, \((pq|rs)\) has \(pq\) on electron 1, and \(\mathrm i\) is the imaginary unit.

## Two orbitals by hand

Put two electrons in a real orbital \(o\), with one real virtual orbital \(v\). Write \(J=(oo|vv)\), \(K=(ov|ov)\), \(J_o=(oo|oo)\), \(J_v=(vv|vv)\). An imaginary rotation gives \(\phi=\cos\theta\,o+\mathrm i\sin\theta\,v\). The cross terms cancel in \(|\phi|^2=\cos^2\theta\,o^2+\sin^2\theta\,v^2\), and also in the one-electron energy, so with \(c=\cos\theta\), \(s=\sin\theta\),

\[
E=2(c^2h_{oo}+s^2h_{vv})+c^4J_o+2c^2s^2J+s^4J_v .
\]

To second order, \(c^4\approx1-2\theta^2\) and \(c^2s^2\approx\theta^2\):

\[
E-E_0=2\theta^2(h_{vv}-h_{oo}+J-J_o).
\]

The orbital energies are \(\varepsilon_o=h_{oo}+J_o\) and \(\varepsilon_v=h_{vv}+2J-K\). Hence \(h_{vv}-h_{oo}=\Delta-2J+K+J_o\), and

\[
E-E_0=2\theta^2[\Delta-(J-K)].
\]

The bracket is the \(1\times1\) matrix \(A-B\). A real rotation \(c\,o+s\,v\) has the extra density \(2cs\,ov\). Its first-order energy vanishes by stationarity, and its self-repulsion adds \(\tfrac12(2\theta)^2\cdot2K=4\theta^2K\). The bracket becomes \(\Delta-J+3K\), which is \(A+B\).

\(A-B\) can be negative when \(A+B\) is not. Let \(o,v\) be two \(p\) orbitals of one atom, \(p_x\) and \(p_y\), outside spherical closed shells. Turning the axes by 45° gives \(p_xp_y=\tfrac12(p_{x'}^2-p_{y'}^2)\), up to the sign fixed by the axis labels. Therefore \(K=\tfrac14(2J_o-2J)\), or \(J_o=J+2K\). The spherical shells shift both orbital energies equally, so \(\Delta=2J-K-J_o=J-3K\). Then

\[
A+B=0,\qquad A-B=-2K.
\]

The zero is a spatial rotation of the orbital. The negative value is an instability hidden from real rotations. At finite angle the energy change is \(-2c^2s^2(J_o-J)=-4c^2s^2K\), which is \(-K\) at \(\theta=\pi/4\). For the closed-shell \(p^2\) carbon atom in RHF/STO-3G, \(K=0.0363\) hartree. The lowest eigenvalue of \(A-B\) is \(-0.0725\) hartree, and the complex determinant lies 0.0363 hartree lower. The size depends on the basis: in cc-pVDZ the lowest eigenvalue is \(-0.057\) hartree, still negative. Stability among real orbitals is therefore not enough.

## London integrals

Let \(\chi_\mu\) be a real basis function centred at \(\mathbf R_\mu\). For an electron in a uniform field, \(\boldsymbol\pi=\mathbf p+\mathbf A\) with \(\mathbf A=\tfrac12\mathbf B\times(\mathbf r-\mathbf O)\). The London orbital is

\[
\omega_\mu=e^{-\mathrm i\mathbf A_\mu\cdot\mathbf r}\chi_\mu,\qquad \mathbf A_\mu=\tfrac12\mathbf B\times(\mathbf R_\mu-\mathbf O).
\]

Since \(\mathbf p\) acting on the phase gives \(-\mathbf A_\mu\),

\[
\boldsymbol\pi\omega_\mu=e^{-\mathrm i\mathbf A_\mu\cdot\mathbf r}\left[\mathbf p+\tfrac12\mathbf B\times(\mathbf r-\mathbf R_\mu)\right]\chi_\mu .
\]

The gauge origin \(\mathbf O\) has left the bracket. In a matrix element the phases combine to \((\mathbf A_\mu-\mathbf A_\nu)\cdot\mathbf r=\tfrac12\mathbf B\cdot(\mathbf R_{\mu\nu}\times\mathbf r)\), with \(\mathbf R_{\mu\nu}=\mathbf R_\mu-\mathbf R_\nu\), and \(\mathbf O\) has left here too. The derivatives at \(\mathbf B=0\) are

\[
\mathbf S^B_{\mu\nu}=\tfrac{\mathrm i}{2}\mathbf R_{\mu\nu}\times\langle\mu|\mathbf r|\nu\rangle,
\]
\[
\mathbf h^B_{\mu\nu}=\tfrac12\langle\mu|(\mathbf r-\mathbf R_\nu)\times\mathbf p|\nu\rangle+\tfrac{\mathrm i}{2}\mathbf R_{\mu\nu}\times\langle\mu|\mathbf r\,h|\nu\rangle,
\]
\[
(\mu\nu|\lambda\sigma)^B=\tfrac{\mathrm i}{2}\left[\mathbf R_{\mu\nu}\times(\mu\mathbf r\nu|\lambda\sigma)+\mathbf R_{\lambda\sigma}\times(\mu\nu|\lambda\mathbf r\sigma)\right].
\]

The first term of \(\mathbf h^B\) is the linear part of half the squared bracket; its two orderings agree because \(\mathbf B\times(\mathbf r-\mathbf R_\nu)\) has no divergence. To evaluate the rest, write \(\mathbf r\chi_\mu=\mathbf R_\mu\chi_\mu+(\mathbf r-\mathbf R_\mu)\chi_\mu\). For \(s\) and \(p\) functions the last term consists of Cartesian Gaussians with one more unit of angular momentum.

## The response equation

Choose one field direction. Every derivative above is \(\mathrm i\) times a real quantity: \(S(B)=S+\mathrm iBs\), \(h(B)=h+\mathrm iBh_1\), with \(s,h_1\) antisymmetric. Write \(C(B)=C(1+\mathrm iBU)\), with \(U\) real. Orthonormality to first order, with \(s\) in the orbital basis, reads

\[
-\mathrm iU^T+\mathrm is+\mathrm iU=0\quad\Rightarrow\quad U-U^T=-s .
\]

Rotations among occupied orbitals do not change the determinant, so we may choose \(U_{oo}=-\tfrac12s_{oo}\). From here \(U\) without a label is the virtual-occupied block. The density \(D=2C_oC_o^\dagger\) becomes \(D_0+\mathrm iB\,d\), where

\[
d=d[U]-2C_os_{oo}C_o^T,\qquad d[U]=2(C_vUC_o^T-C_oU^TC_v^T).
\]

The Fock matrix is \(F=h+L[D]\) with

\[
L[D]_{\mu\nu}=\sum_{\lambda\sigma}D_{\lambda\sigma}\left[(\mu\nu|\sigma\lambda)-\tfrac12(\mu\lambda|\sigma\nu)\right].
\]

Let \(L_1\) be the same map built from the real factors of the first-order repulsion integrals. The part of the first-order Fock matrix known before solving is

\[
f=h_1+L_1[D_0]+L[-2C_os_{oo}C_o^T].
\]

Project \(FC_o=SC_oE\) on the virtual orbitals, where \(E\) is the occupied multiplier matrix. Its first-order change drops out because \(C_v^TSC_o=0\). What remains is

\[
f_{ai}+L[d[U]]_{ai}+\varepsilon_aU_{ai}=\varepsilon_is_{ai}+\varepsilon_iU_{ai}.
\]

The Coulomb part of \(L[d[U]]\) vanishes, since \(d[U]\) is antisymmetric and \((\mu\nu|\sigma\lambda)\) is symmetric in \(\sigma\lambda\). The factor 2 in \(d[U]\) cancels the \(\tfrac12\) of exchange:

\[
L[d[U]]_{ai}=-\sum_{bj}\left[(ab|ij)-(aj|bi)\right]U_{bj}=-(WU)_{ai}.
\]

Thus \((\Delta-W)U=\eta\) with \(\eta_{ai}=\varepsilon_is_{ai}-f_{ai}\). The matrix \(H\) need not be stored. Its product with a vector is

\[
Hx=\Delta x+C_v^TL[d[x]]C_o ,
\]

one exchange build with an antisymmetric density.

A semilocal functional of the density and its gradient gives no term here, because \(\sum_{\mu\nu}d_{\mu\nu}\chi_\mu\chi_\nu=0\). Without exact exchange \(H=\Delta\), and one division solves the equation.

## Why \(A-B\) is positive definite

Rotate the zero-field orbitals by \(e^X\), with \(X_{vo}=\mathrm ix\) and \(X_{ov}=\mathrm ix^T\), \(x\) real. To second order the occupied orbitals are \(C_o(1-\tfrac12x^Tx)+\mathrm iC_vx\). The density changes by

\[
\delta_1=\mathrm i\,d[x],\qquad \delta_2=2(C_vxx^TC_v^T-C_ox^TxC_o^T).
\]

Insert this in \(E=\mathrm{Tr}\,hD+\tfrac12\mathrm{Tr}\,DL[D]\). The linear term \(\mathrm{Tr}\,F\delta_1\) vanishes because \(F_{vo}=0\), leaving

\[
E-E_0=\mathrm{Tr}\,F\delta_2+\tfrac12\mathrm{Tr}\,\delta_1L[\delta_1].
\]

The first term is \(2\sum_{ai}(\varepsilon_a-\varepsilon_i)x_{ai}^2\). For the second, \(L[d]\) is antisymmetric with virtual-occupied block \(-Wx\), so

\[
\mathrm{Tr}\,d\,L[d]=2\sum_{ai}x_{ai}(L_{ia}-L_{ai})=-4\sum_{ai}x_{ai}L_{ai}=4x^TWx .
\]

The factor \(\mathrm i^2/2\) turns this into \(-2x^TWx\), and

\[
E-E_0=2x^T(\Delta-W)x=2x^T(A-B)x .
\]

A real rotation \(u\) gives \(2u^T(A+B)u\) in the same way, with a symmetric density that retains the Coulomb term. There is no mixed term: complex conjugation sends \(x\) to \(-x\) and leaves the energy of a real Hamiltonian unchanged.

At a local minimum among complex rotations, \(x^THx\ge0\). If the Hessian is also nonsingular, no nonzero \(x\) gives zero, because a positive semidefinite symmetric matrix annihilates any such vector. Hence \(H\) is positive definite. If the Hessian has a zero mode, this argument guarantees only semidefiniteness.

## Why \(\Delta\) is a suitable preconditioner

For any real \(x\), define \(\Phi(1,2)=\sum_{ai}x_{ai}\,a(1)\,i(2)\). The two parts of \(W\) are the repulsion integrals of \(\Phi(1,2)^2\) and \(\Phi(1,2)\Phi(2,1)\). Averaging over the exchange of the two integration variables gives

\[
x^TWx=\frac12\iint\frac{[\Phi(1,2)-\Phi(2,1)]^2}{r_{12}}\,d1\,d2\ge0 .
\]

Zero would require a symmetric \(\Phi\). But \(\iint\Phi(1,2)\Phi(2,1)=0\) because occupied and virtual orbitals are orthogonal, while \(\iint\Phi(1,2)^2=x^Tx\). A symmetric \(\Phi\) therefore has \(x=0\), and \(W\) is positive definite.

Since \(\Delta=H+W\), positivity of \(H\) makes every orbital gap positive. The generalized eigenvalues in \(Hv_n=\lambda_n\Delta v_n\), with \(v_m^T\Delta v_n=\delta_{mn}\), satisfy

\[
\lambda_n=1-v_n^TWv_n,\qquad 0<\lambda_n<1,\qquad \kappa=\frac{\lambda_{\max}}{\lambda_{\min}}<\frac1{\lambda_{\min}} .
\]

A large condition number thus means that the determinant is close to an imaginary instability, measured relative to its orbital gaps.

## The iteration

Because \(H\) is positive definite, solving \(HU=\eta\) is the same as minimizing \(\tfrac12U^THU-\eta^TU\). Start with \(U_0=0\), \(r_0=\eta\), \(z_0=p_0=\Delta^{-1}r_0\), and repeat

\[
\alpha_k=\frac{r_k^Tz_k}{p_k^THp_k},\quad U_{k+1}=U_k+\alpha_kp_k,\quad r_{k+1}=r_k-\alpha_kHp_k,
\]
\[
z_{k+1}=\Delta^{-1}r_{k+1},\quad \beta_k=\frac{r_{k+1}^Tz_{k+1}}{r_k^Tz_k},\quad p_{k+1}=z_{k+1}+\beta_kp_k .
\]

Suppose that \(p_0,\dots,p_k\) are mutually \(H\)-orthogonal and \(r_k\) is orthogonal to the earlier directions. Then \(p_k^Tr_k=z_k^Tr_k\), so \(\alpha_k\) makes \(r_{k+1}\) orthogonal to \(p_k\), and \(H\)-orthogonality preserves the earlier conditions. Each \(z_j\), \(j\le k\), is a combination of these directions, so \(r_j^Tz_{k+1}=z_j^Tr_{k+1}=0\). With \(Hp_j=(r_j-r_{j+1})/\alpha_j\),

\[
p_j^THz_{k+1}=0\ (j<k),\qquad p_k^THz_{k+1}=-\frac{r_{k+1}^Tz_{k+1}}{\alpha_k}.
\]

The chosen \(\beta_k\) cancels the second product in \(p_k^THp_{k+1}\), which completes the induction. The gradient \(-r_{k+1}\) is orthogonal to the whole search space, so \(U_{k+1}\) is the minimizer there.

The search space is spanned by powers of \(\Delta^{-1}H\) on \(\Delta^{-1}\eta\). With \(e_k=U-U_k\) and \(\|e\|_H^2=e^THe\), the method finds the best polynomial \(P\) of degree at most \(k\), with \(P(0)=1\), in \(e_k=P(\Delta^{-1}H)e_0\). Expanding \(e_0=\sum_nc_nv_n\),

\[
\|e_k\|_H^2=\min_P\sum_n\lambda_nc_n^2P(\lambda_n)^2 .
\]

With two distinct eigenvalues, \(P=(1-\lambda/\lambda_1)(1-\lambda/\lambda_2)\) ends the calculation in at most two steps, whatever \(\kappa\) is.

For a general bound, take the Chebyshev polynomial \(T_k\), at most 1 in magnitude on \([-1,1]\):

\[
P(\lambda)=\frac{T_k\!\left(\frac{\lambda_{\max}+\lambda_{\min}-2\lambda}{\lambda_{\max}-\lambda_{\min}}\right)}{T_k(\gamma)},\qquad \gamma=\frac{\kappa+1}{\kappa-1}.
\]

Here \(T_k(\gamma)=\tfrac12(\rho^k+\rho^{-k})\), with \(\rho=\gamma+\sqrt{\gamma^2-1}=(\sqrt\kappa+1)/(\sqrt\kappa-1)\). Therefore

\[
\frac{\|e_k\|_H}{\|e_0\|_H}\le2q^k,\qquad q=\frac{\sqrt\kappa-1}{\sqrt\kappa+1}.
\]

Since \(-\ln q=2\,\mathrm{artanh}(1/\sqrt\kappa)\ge2/\sqrt\kappa\), the condition \(k\ge\tfrac12\sqrt\kappa\ln(2/\epsilon)\) suffices.

The error is unknown during a real calculation, but \(\lambda_{\min}\Delta\le H\le\lambda_{\max}\Delta\) gives the computable estimate

\[
\frac{\|e_k\|_H}{\|e_0\|_H}\le\sqrt\kappa\left(\frac{r_k^T\Delta^{-1}r_k}{r_0^T\Delta^{-1}r_0}\right)^{1/2},
\]

once \(\kappa\), or an upper bound on it, is available.

## Methanimine

Take planar CH₂NH in RHF/6-31G. In ångström, C is at the origin and N at \((0,0,1.270)\). The hydrogens are at \((\pm0.944,0,-0.545)\) and \((0.959,0,1.619)\). Eight occupied and sixteen virtual orbitals give \(8\times16=128\) unknowns. Diagonalizing the explicit matrices gives:

- \(H\): eigenvalues from 0.1762 to 16.68 hartree, so \(\kappa=94.7\) without preconditioning.
- \(\Delta^{-1/2}H\Delta^{-1/2}\): eigenvalues from 0.2864 to 0.9879, so \(\kappa=0.9879/0.2864=3.45\).

The preconditioner removes the wide spread of orbital gaps, 0.57 to 17.21 hartree, and leaves the effect of exchange. Both numbers depend on the basis, but unequally: in def2-TZVP the unpreconditioned \(\kappa\) rises to 242, while the preconditioned one is 3.27. With \(\sqrt{3.45}=1.857\), \(q=0.857/2.857=0.300\). For \(\epsilon=10^{-8}\) the Chebyshev bound gives \(\ln(2\times10^8)/(-\ln0.300)=15.9\), hence 16 iterations. Without preconditioning it gives 93.

For fields along \(x,y,z\), the preconditioned method took 12, 11 and 11 iterations, against 33, 45 and 32 without the preconditioner. The count is the first iteration at which the energy-norm error, relative to its initial value and measured against a direct solution, is at most \(10^{-8}\). For the \(x\) field this error was \(5.5\times10^{-3}\) after 4 iterations, \(4.2\times10^{-6}\) after 8 and \(2.9\times10^{-9}\) after 12.

The simple iteration \(U\leftarrow U+\Delta^{-1}(\eta-HU)\) multiplies the error component along \(v_n\) by \(1-\lambda_n\). It converges at every stable minimum as defined here, with worst factor \(1-0.2864=0.7136\) and a bound of 55 iterations. It took 54, 27 and 54. The smaller count for \(y\) has a symmetry reason. This field, perpendicular to the molecular plane, is unchanged by reflection in that plane, so it excites only modes that are even under the reflection. The softest mode is odd.

## What the solution changes

A nuclear moment \(\mathbf m\) at nucleus \(N\) adds \(\mathbf A_N=\alpha_f^2\,\mathbf m\times\mathbf r_N/r_N^3\), with \(\mathbf r_N=\mathbf r-\mathbf R_N\) and \(\alpha_f\) the fine-structure constant. The coupling energy is \(\int\mathbf J\cdot\mathbf A_N\,d^3r\), where \(\mathbf J\) is the electron-number current. Equating it to \(\mathbf m\cdot\sigma\mathbf B\) gives

\[
\sigma_{\tau\nu}=\alpha_f^2\int\frac{[\mathbf r_N\times\partial\mathbf J/\partial B_\nu]_\tau}{r_N^3}\,d^3r .
\]

For a unit field direction \(\mathbf n\), expanding \(\mathrm{Re}\sum D_{\mu\nu}\omega_\nu^*\boldsymbol\pi\omega_\mu\) to first order gives

\[
\frac{\partial\mathbf J}{\partial B}=\sum_{\mu\nu}\Big\{(D_{0,\mu\nu}\theta_{\mu\nu}+d_{\mu\nu})\chi_\nu\nabla\chi_\mu+\tfrac12D_{0,\mu\nu}\,\mathbf n\times(\mathbf r-\mathbf R_\mu)\chi_\mu\chi_\nu\Big\},
\]

with \(\theta_{\mu\nu}=\tfrac12\mathbf n\cdot(\mathbf R_{\nu\mu}\times\mathbf r)\). Numerical quadrature on atom-centred grids gives isotropic shieldings of 36 ppm for C and \(-144\) ppm for N. Replacing \(U\) by the uncoupled value \(\Delta^{-1}\eta\) gives 181 and 199 ppm with C at the coordinate origin. Unlike the coupled shieldings, these values depend on that placement: moving the molecule by 3 Å along \(x\) raises the nitrogen value by about 5 ppm. Apart from a gauge factor common to all orbitals, a shift multiplies each London orbital by its own constant phase. The coupled equation compensates for these phases exactly; the uncoupled value does not.

The modes show how such a change can arise. The solution is \(U=\sum_nv_n(v_n^T\eta)/\lambda_n\), and the uncoupled value lacks the factor \(1/\lambda_n\). Coupling enlarges each mode, by up to \(1/0.2864=3.5\) here. These shieldings omit electron correlation and are not converged in the basis: the coupled C and N values become 39 and \(-100\) ppm in 6-31G\(^{**}\), 24 and \(-134\) ppm in 6-311G\(^{**}\), and 20 and \(-131\) ppm in def2-TZVP. They illustrate the equations and do not predict experiment.

## When \(\kappa\) misleads, and when it does not

Keep the methanimine orbitals and replace \(W\) by \(tW\). The smallest preconditioned eigenvalue reaches zero at \(t=1/0.7136=1.40\). For a random right-hand side and \(\epsilon=10^{-8}\), the approach to this model instability gives the following counts, with bounds from \(2q^k\le\epsilon\):

- \(\kappa=9.85\): 17 iterations, bound 29.
- \(\kappa=98.3\): 21 iterations, bound 95.
- \(\kappa=983\): 23 iterations, bound 300.

The growth is slow because the soft mode is single and isolated. With its component removed from random right-hand sides, the counts are 14–15, 16–17 and 17–18. The soft mode thus accounts for a little over half of the growth, and the decrease of the second eigenvalue accompanies the rest. Put one root of \(P\) at \(\lambda_1=\lambda_{\min}\) and use a Chebyshev polynomial of degree \(k-1\) on the remaining interval \([\lambda_2,\lambda_{\max}]\). The extra factor \(|1-\lambda/\lambda_1|\) is at most \(\kappa-1\) there, so

\[
\frac{\|e_k\|_H}{\|e_0\|_H}\le2(\kappa-1)q_2^{\,k-1},
\]

where \(q_2\) belongs to \(\lambda_{\max}/\lambda_2\). The right side is at most \(\epsilon\) once \(k\ge1+\ln[2(\kappa-1)/\epsilon]/(-\ln q_2)\). If \(\lambda_2\) stays away from zero, this iteration count grows as \(\ln\kappa\), not \(\sqrt\kappa\). In the scan \(\lambda_2\) is 0.278, 0.206 and 0.199, and this estimate gives 19, 25 and 28 iterations, close to the counts above.

A densely filled spectrum behaves differently. Take a diagonal matrix with 2000 eigenvalues on \([1,\kappa]\), spaced as cosines of equally spaced angles, and give every eigenvector equal weight in the initial energy norm. For \(\kappa=4,16,64,256\) the counts are 18, 37, 73 and 144, against bounds of 18, 38, 77 and 153. Each fourfold increase of \(\kappa\) roughly doubles the work, following the \(\sqrt\kappa\) growth of the bound.

At the instability itself \(H\) is singular and the response equation has no unique solution. Beyond it, \(p_k^THp_k\) can be zero or negative, and the minimization argument fails. A negative value proves that the determinant is not a minimum among complex rotations; the remedy is to find a lower determinant, not to change the solver.
